**Trace map and power-law resistance bound for the Fibonacci chain**

The half-traces x_k of the Fibonacci-word transfer matrices obey x_{k+1} = 2x_k x_{k−1} − x_{k−2}, with invariant I = λ²/4, where λ is the site-energy contrast in units of the hopping t. The program asserts the map and the invariant symbolically for the first words. At energies obtained by diagonalizing periodic approximants, it asserts the bound |x_k| ≤ a = 1 + λ/2 and the power-law norm bounds for three contrasts. It also asserts the escape inequality and compares the transmission formula with a Green-function calculation. For the GaAs/AlGaAs example, λ = 0.874 and the resistance exponent is at most 2.55 along Fibonacci lengths. The computed resistance at the chosen band energy rises from 18.3 kΩ at 8 cells to 670 kΩ at 377 cells, while at the gap energy it grows exponentially. The output also sizes disorder, thermal smearing, finite coherence and departures from the single-hopping model.

## Program and output

```python
"""
Fibonacci chain: psi[n+1] + psi[n-1] + V[n] psi[n] = E psi[n], energies in units of
the hopping t. Words: s0 = B, s1 = A, s(k+1) = s(k) s(k-1). M_k = transfer matrix of
s(k), x_k = tr(M_k)/2, lam = |V_A - V_B|, a = 1 + lam/2.
Results under test:
  x_(k+1) = 2 x_k x_(k-1) - x_(k-2), with conserved
  I = x_(k+1)^2 + x_k^2 + x_(k-1)^2 - 2 x_(k+1) x_k x_(k-1) - 1 = lam^2/4;
  in the spectrum |x_k| <= a, and transfer matrices (hence the Landauer resistance)
  grow at most as a power of the length.
Test energies come from diagonalizing periodic approximants; transfer matrices are
multiplied site by site. The example is a GaAs/AlGaAs superlattice (rough parameters).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq

GOLDEN = (1 + np.sqrt(5)) / 2


def fibonacci_words(last):
    words = ["B", "A"]
    while len(words) <= last:
        words.append(words[-1] + words[-2])
    return words


def prefix_products(energies, potential):
    """Transfer matrices of the first 0, 1, 2, ... sites, for an array of energies."""
    energies = np.asarray(energies, dtype=float)
    step = np.zeros((len(energies), 2, 2))
    step[:, 0, 1], step[:, 1, 0] = -1.0, 1.0
    products = [np.tile(np.eye(2), (len(energies), 1, 1))]
    for v in potential:
        step[:, 0, 0] = energies - v
        products.append(step @ products[-1])
    return np.array(products)


def periodic_energies(potential):
    n = len(potential)
    h = np.diag(potential) + np.eye(n, k=1) + np.eye(n, k=-1)
    h[0, -1] += 1
    h[-1, 0] += 1
    return np.linalg.eigvalsh(h)


def opnorm(m):
    return np.linalg.norm(m, ord=2, axis=(-2, -1))


def half_trace(m):
    return np.trace(m, axis1=-2, axis2=-1) / 2


def block_matrices(energies, products, lengths, v_b):
    first = prefix_products(energies, [v_b])[1]
    return [first] + [products[n] for n in lengths[1:]]


def growth_root(a):
    return np.roots([1, 0, -2 * a, -1]).real.max()


def lead_matrix(energies):
    q = np.arccos(np.asarray(energies) / 2)
    s = np.zeros((len(q), 2, 2))
    s[:, 0, 0], s[:, 0, 1], s[:, 1, 0] = np.cos(q), np.sin(q), 1.0
    return s


def inverse_transmission(m, energies):
    """1/T between leads of zero on-site energy and unit hopping."""
    s = lead_matrix(energies)
    return 0.5 + 0.25 * np.sum((np.linalg.inv(s) @ m @ s) ** 2, axis=(-2, -1))


# ---- trace map and invariant, symbolically, from explicit site-by-site products
E, VA, VB = sp.symbols("E V_A V_B")
sym_x = []
for w in fibonacci_words(5):
    m = sp.eye(2)
    for c in w:
        m = (sp.Matrix([[E - (VA if c == "A" else VB), -1], [1, 0]]) * m).expand()
    sym_x.append(sp.expand(m.trace() / 2))
for k in range(2, 5):
    assert sp.expand(sym_x[k+1] - 2*sym_x[k]*sym_x[k-1] + sym_x[k-2]) == 0
for k in range(1, 4):
    p, q_, r = sym_x[k-1], sym_x[k], sym_x[k+1]
    assert sp.expand(p**2 + q_**2 + r**2 - 2*p*q_*r - 1 - (VA - VB)**2 / 4) == 0


# ---- expansion of an arbitrary prefix in the basis (1, M_(k-1), M_k, M_(k+1))
def expand_prefix(n_sites, lengths, x):
    """Coefficients in (1, M_0, M_1, M_2) and the index of the longest block."""
    rest, blocks = n_sites, []
    for k in range(len(lengths) - 1, 0, -1):
        if lengths[k] <= rest:
            blocks.append(k)
            rest -= lengths[k]
    assert rest == 0 and all(i - j >= 2 for i, j in zip(blocks, blocks[1:]))
    zero = np.zeros_like(x[0])
    c = [zero, zero, zero + 1, zero]
    level = blocks[0]
    for target in blocks[1:] + [None]:
        while level > (target or 1):
            c = [c[0] - 2*x[level-2]*c[3], c[3], c[1] + 2*x[level]*c[3], c[2]]
            level -= 1
        if target is not None:
            k = target
            c = [-2*x[k-2]*c[1] - c[2] - 2*x[k-1]*c[3],
                 2*x[k]*c[1] + c[3],
                 c[0] + 2*x[k-1]*c[1] + 2*x[k]*c[2] + 2*x[k+1]*c[3],
                 -c[1]]
    return np.array(c), blocks[0]


# ---- bounds at energies found by diagonalization, for three contrasts
K = 11
words = fibonacci_words(K)
lengths = [len(w) for w in words]
for lam in (0.5, 2.0, 4.0):
    a = 1 + lam / 2
    pot = np.array([lam if c == "A" else 0.0 for c in words[K]])
    en = periodic_energies(pot)
    prod = prefix_products(en, pot)
    blocks = block_matrices(en, prod, lengths, 0.0)
    x = {k: half_trace(m) for k, m in enumerate(blocks)}
    x[-1] = np.ones_like(en)
    # tolerance: eigenvalue rounding magnified by the steep traces of narrow bands
    assert np.max(np.abs(x[K] - 1)) < 1e-3
    for k in range(K):
        assert np.all(np.minimum(abs(x[k]), abs(x[k+1])) < 1 + 1e-3)
        assert np.all(abs(x[k]) < a + 1e-3)
    gamma = growth_root(a)
    norms = np.array([opnorm(m) for m in blocks])
    prefactor = np.max([norms[j] / gamma**j for j in range(3)], axis=0)
    for k in range(3, K + 1):
        assert np.all(norms[k] <= prefactor * gamma**k * (1 + 1e-6))
    factor = (1 + 4*a) * np.sqrt(1 + 6*a)
    beta_all = np.log(factor) / np.log(GOLDEN)
    start = np.maximum(1, np.max(norms[:3], axis=0))
    for n in range(1, lengths[K] + 1):
        c, top = expand_prefix(n, lengths, x)
        rebuilt = c[0][:, None, None] * np.eye(2)
        for j in range(3):
            rebuilt = rebuilt + c[j+1][:, None, None] * blocks[j]
        size = np.sum(abs(c), axis=0)
        error = np.max(abs(rebuilt - prod[n]), axis=(1, 2))
        assert np.all(error < 1e-6 * (1 + size))
        assert np.all(size <= factor**(top - 1) * (1 + 1e-3))
        assert np.all(opnorm(prod[n]) <= start * n**beta_all * (1 + 1e-6))

# ---- escape: two neighbouring half-traces above 1 force runaway growth
grid = np.linspace(-3, 4, 701)
pot = [1.0 if c == "A" else 0.0 for c in words[9]]
xs = [half_trace(m) for m in
      block_matrices(grid, prefix_products(grid, pot), lengths[:10], 0.0)]
escaped_count = 0
for k in range(8):
    out = (abs(xs[k]) > 1 + 1e-9) & (abs(xs[k+1]) > 1 + 1e-9)
    escaped_count += out.sum()
    assert np.all(abs(xs[k+2][out]) > abs(xs[k+1]*xs[k])[out] * (1 - 1e-6))
assert escaped_count > 100

# ---- transmission formula against the Green function with lead self-energies
pot = np.array([0.6 if c == "A" else -0.6 for c in words[8]])
test_e = np.array([-1.3, -0.2, 0.45, 1.7])
inv_t = inverse_transmission(prefix_products(test_e, pot)[-1], test_e)
for e, value in zip(test_e, inv_t):
    q = np.arccos(e / 2)
    n = len(pot)
    h = (np.diag(pot) + np.eye(n, k=1) + np.eye(n, k=-1)).astype(complex)
    h[0, 0] += np.exp(-1j * q)
    h[-1, -1] += np.exp(-1j * q)
    g = np.linalg.inv(e * np.eye(n) - h)
    assert abs((2*np.sin(q))**2 * abs(g[0, -1])**2 * value - 1) < 1e-8

# ---- superlattice parameters from a Kronig-Penney miniband (eV, nm)
H2M = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
BARRIER, HEIGHT, MASS_W, MASS_B, GAP = 2.0, 0.25, 0.067, 0.092, 1.42
WELL_A, WELL_B = 5.0, 5.6


def wave_numbers(e, nonparabolic=0.0):
    mw = MASS_W * (1 + nonparabolic * e / GAP)
    return np.sqrt(e*mw/H2M), np.sqrt((HEIGHT - e)*MASS_B/H2M), mw


def bloch_cosine(e, well, nonparabolic=0.0):
    k, kap, mw = wave_numbers(e, nonparabolic)
    eta = (kap / MASS_B) / (k / mw)
    return (np.cos(k*well) * np.cosh(kap*BARRIER)
            + 0.5*(eta - 1/eta) * np.sin(k*well) * np.sinh(kap*BARRIER))


def miniband(well, nonparabolic=0.0):
    """Centre, nearest and second-neighbour hopping of the lowest miniband."""
    theta = (np.arange(24) + 0.5) * np.pi / 24
    e = np.array([brentq(lambda u: bloch_cosine(u, well, nonparabolic) - np.cos(th),
                         1e-4, 0.15, xtol=1e-14) for th in theta])
    return e.mean(), -np.mean(e*np.cos(theta)), -np.mean(e*np.cos(2*theta))


centre_a, hop_a, second_a = miniband(WELL_A)
centre_b, hop_b, second_b = miniband(WELL_B)
edges = [brentq(lambda u: bloch_cosine(u, WELL_A) - s, 1e-4, 0.15) for s in (1, -1)]
assert abs((edges[1] - edges[0]) / (4*hop_a) - 1) < 0.05
hop = (hop_a + hop_b) / 2
lam = (centre_a - centre_b) / hop
assert lam > 0
a = 1 + lam / 2


def continuum_cell(e, well):
    k, kap, mw = wave_numbers(e)
    w = np.array([[np.cos(k*well), mw/k*np.sin(k*well)],
                  [-k/mw*np.sin(k*well), np.cos(k*well)]])
    s = kap * BARRIER
    b = np.array([[np.cosh(s), MASS_B/kap*np.sinh(s)],
                  [kap/MASS_B*np.sinh(s), np.cosh(s)]])
    return b @ w


def invariant(p, q, r):
    return p*p + q*q + r*r - 2*p*q*r - 1


def continuum_invariant(e):
    m = [continuum_cell(e, WELL_B), continuum_cell(e, WELL_A)]
    assert abs(half_trace(m[1]) - bloch_cosine(e, WELL_A)) < 1e-10
    for _ in range(3):
        m.append(m[-2] @ m[-1])
    t = [half_trace(u) for u in m]
    back = np.cos(wave_numbers(e)[0] * (WELL_B - WELL_A))
    value = invariant(back, t[0], t[1])
    assert abs(value - invariant(*t[2:5])) < 1e-7
    return value


middle = (centre_a + centre_b) / 2
cont_inv = [continuum_invariant(middle + s*hop) for s in (-1, 0, 1)]

# ---- resistance of the example chain
K = 14
words = fibonacci_words(K)
lengths = [len(w) for w in words]
pot = np.array([lam/2 if c == "A" else -lam/2 for c in words[K]])
spectrum = periodic_energies(pot)
e_in = spectrum[np.argmin(abs(spectrum))]
i = np.argmax(np.diff(spectrum))
e_gap = (spectrum[i] + spectrum[i+1]) / 2
assert abs(e_gap) < 2
pair = np.array([e_in, e_gap])
prod = prefix_products(pair, pot)
blocks = block_matrices(pair, prod, lengths, -lam/2)
orbit = np.array([half_trace(m)[0] for m in blocks])
assert np.max(abs(orbit)) < a + 1e-3
R0 = const.h / (2 * const.e**2) / 1e3
gamma = growth_root(a)
beta_fib = np.log(gamma) / np.log(GOLDEN)
beta_all = np.log((1 + 4*a) * np.sqrt(1 + 6*a)) / np.log(GOLDEN)
prefactor = max(opnorm(blocks[j])[0] / gamma**j for j in range(3))
kappa = np.linalg.cond(lead_matrix(pair)[0])
cosq = abs(e_in) / 2
assert abs(kappa**2 / ((1 + cosq)/(1 - cosq)) - 1) < 1e-8
table = []
for k in (5, 7, 9, 11, 13):
    r = R0 * inverse_transmission(blocks[k], pair)
    bound = R0 * (0.5 + 0.5*kappa**2 * prefactor**2 * gamma**(2*k))
    assert r[0] <= bound
    table.append((lengths[k], r[0], bound, r[1]))
all_prod = prefix_products(spectrum, pot)
worst = {k: opnorm(all_prod[lengths[k]]).max() for k in (9, 13)}
worst_slope = np.log(worst[13]/worst[9]) / np.log(lengths[13]/lengths[9])

# ---- sizes of neglected effects, at 55 cells
n55 = lengths[9]
hop_np = (miniband(WELL_A, 1.0)[1] + miniband(WELL_B, 1.0)[1]) / 2
WIDTH_ERROR = 0.14
shift = abs(miniband(WELL_A + WIDTH_ERROR)[0] - centre_a)
rng = np.random.default_rng(5)
samples = np.full(400, e_in)
noisy = pot[:n55, None] + shift/hop * rng.choice([-1, 1], size=(n55, 400))
log_r = np.log(R0 * inverse_transmission(prefix_products(samples, noisy)[-1], samples))
fine = np.linspace(-1.999, 1.999, 8001)
trans = 1 / inverse_transmission(prefix_products(fine, pot[:n55])[-1], fine)
assert np.all(trans < 1 + 1e-8)


def thermal_resistance(temperature):
    kt = const.k * temperature / const.e / hop
    weight = 1 / (4*kt*np.cosh((fine - e_in)/(2*kt))**2)
    return R0 / (np.sum(weight*trans) * (fine[1] - fine[0]))


LIFETIME = 1e-12
coherent_cells = 2 * hop * const.e * LIFETIME / const.hbar
length55 = sum((WELL_A if c == "A" else WELL_B) + BARRIER for c in words[9])

print(f"wells A, B: {WELL_A}, {WELL_B} nm; barrier {BARRIER} nm, {HEIGHT} eV")
print(f"masses well, barrier: {MASS_W}, {MASS_B} electron masses")
print(f"miniband centres A, B: {centre_a*1e3:.2f}, {centre_b*1e3:.2f} meV")
print(f"hoppings A, B: {hop_a*1e3:.2f}, {hop_b*1e3:.2f} meV; mean t {hop*1e3:.2f} meV")
print(f"contrast lam = {lam:.4f} (units of t); invariant lam^2/4 = {lam**2/4:.4f}")
print(f"half-trace bound a = {a:.4f}; growth root gamma = {gamma:.4f}")
print(f"norm exponents: beta (Fibonacci lengths) {beta_fib:.3f}, all {beta_all:.3f}")
print(f"resistance exponents (bounds): {2*beta_fib:.3f}, all {2*beta_all:.3f}")
print(f"band energy (from chain centre): {e_in:.6f} t = {e_in*hop*1e3:.4f} meV")
print(f"gap energy (from chain centre): {e_gap:.6f} t = {e_gap*hop*1e3:.4f} meV")
print(f"width of that gap: {(spectrum[i+1]-spectrum[i])*hop*1e3:.3f} meV")
print("half-traces x_0..x_7 at band energy:", " ".join(f"{v:.3f}" for v in orbit[:8]))
print("half-traces x_8..x_14 at band energy:", " ".join(f"{v:.3f}" for v in orbit[8:]))
print(f"largest |x_k| at band energy: {np.max(abs(orbit)):.4f}")
print(f"h/(2e^2) = {R0:.4f} kohm; lead factor kappa^2 = {kappa**2:.4f}")
print("cells | R at band energy | its bound | R at gap energy (all kohm per mode)")
for n, r, b, rg in table:
    print(f"{n:4d} | {r:.3f} | {b:.4g} | {rg:.4g}")
print(f"largest norm over approximant energies, 55 cells: {worst[9]:.3f}")
print(f"largest norm over approximant energies, 377 cells: {worst[13]:.3f}")
print(f"effective norm exponent between these lengths: {worst_slope:.3f}")
print("neglected effects:")
print(f"hopping difference A-B: {(hop_a-hop_b)*1e3:.3f} meV")
print(f"second-neighbour hopping A, B: {second_a*1e3:.3f}, {second_b*1e3:.3f} meV")
print(f"t with nonparabolic well mass (gap {GAP} eV): {hop_np*1e3:.2f} meV")
print("continuum invariant at middle -t, 0, +t:", " ".join(f"{v:.4f}" for v in cont_inv))
print(f"energy shift for {WIDTH_ERROR} nm well-width error: {shift*1e3:.2f} meV")
print(f"typical R, 55 cells, random +- that shift: {np.exp(log_r.mean()):.4g} kohm")
for temp in (4, 77):
    print(f"kT at {temp} K: {const.k*temp/const.e*1e3:.3f} meV; "
          f"thermal R, 55 cells, zero in-plane momentum: {thermal_resistance(temp):.3f} kohm")
print(f"coherent cells for lifetime {LIFETIME*1e12:.0f} ps: {coherent_cells:.1f}")
print(f"length of 55 cells: {length55:.1f} nm")
print(f"field dropping t/e over 55 cells: {hop/length55*1e4:.3f} kV/cm")
print("done: every assertion held")
```

It prints:

```
wells A, B: 5.0, 5.6 nm; barrier 2.0 nm, 0.25 eV
masses well, barrier: 0.067, 0.092 electron masses
miniband centres A, B: 76.99, 66.85 meV
hoppings A, B: 12.77, 10.43 meV; mean t 11.60 meV
contrast lam = 0.8742 (units of t); invariant lam^2/4 = 0.1910
half-trace bound a = 1.4371; growth root gamma = 1.8480
norm exponents: beta (Fibonacci lengths) 1.276, all 6.320
resistance exponents (bounds): 2.552, all 12.640
band energy (from chain centre): 0.025687 t = 0.2980 meV
gap energy (from chain centre): -0.646971 t = -7.5047 meV
width of that gap: 6.827 meV
half-traces x_0..x_7 at band energy: 0.231 -0.206 -1.095 0.219 -0.274 0.975 -0.754 -1.196
half-traces x_8..x_14 at band energy: 0.829 -1.229 -0.842 1.242 -0.862 -1.300 1.000
largest |x_k| at band energy: 1.2996
h/(2e^2) = 12.9064 kohm; lead factor kappa^2 = 1.0260
cells | R at band energy | its bound | R at gap energy (all kohm per mode)
   8 | 18.323 | 4874 | 58.39
  21 | 18.469 | 5.678e+04 | 3629
  55 | 26.725 | 6.622e+05 | 2.518e+08
 144 | 96.649 | 7.724e+06 | 1.188e+21
 377 | 669.642 | 9.009e+07 | 1.795e+54
largest norm over approximant energies, 55 cells: 176.502
largest norm over approximant energies, 377 cells: 1345.942
effective norm exponent between these lengths: 1.055
neglected effects:
hopping difference A-B: 2.332 meV
second-neighbour hopping A, B: -1.498, -1.157 meV
t with nonparabolic well mass (gap 1.42 eV): 11.00 meV
continuum invariant at middle -t, 0, +t: 0.1454 0.1447 0.1440
energy shift for 0.14 nm well-width error: 2.57 meV
typical R, 55 cells, random +- that shift: 97.31 kohm
kT at 4 K: 0.345 meV; thermal R, 55 cells, zero in-plane momentum: 27.998 kohm
kT at 77 K: 6.635 meV; thermal R, 55 cells, zero in-plane momentum: 53.206 kohm
coherent cells for lifetime 1 ps: 35.2
length of 55 cells: 397.6 nm
field dropping t/e over 55 cells: 0.292 kV/cm
done: every assertion held
```
